# Electron spill-out onto bare point charges and the total-ion potential: a numerical check

```python
"""Electron spill-out onto bare cations, and its cure by a total-ion potential.

Result under test: a bare charge +q offers an electron the level -q^2/2 + u,
u being the energy of the electron at that site due to all other charges.
If this lies below the anion level, the electron leaves the anion. The potential
-q/r + A exp(-a r^2) P_s (P_s: s waves about the cation), fitted only to the
valence level of the isolated cation, keeps the electron on the anion and gives
nearly the polarizability found with explicit, filled cation cores.
Hartree atomic units. One active electron; the anion remainder has charge -1.
Element symbols below only label basis sets; no nuclear potential is taken
from them.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import erf
from pyscf import gto, df, lib

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
q, d = 2.0, 4.0                       # ion charge, anion-cation distance
well, well_exp, tail_exp = 1.7, 0.3, 0.5
n_core, cloud_exp = 2.0, 7.0          # explicit-core cation
tip_exp, smear_exp = 1.5, 0.3


def anion_potential(r):
    return erf(np.sqrt(tail_exp) * r) / r - well * np.exp(-well_exp * r**2)


def core_potential(r):
    return (-(q + n_core) + n_core * erf(np.sqrt(cloud_exp) * r)) / r


def radial_levels(potential, l=0, count=1, box=30.0, h=0.005):
    r = h * np.arange(1, int(round(box / h)))
    diagonal = 1 / h**2 + l * (l + 1) / (2 * r**2) + potential(r)
    return eigh_tridiagonal(diagonal, np.full(len(r) - 1, -0.5 / h**2),
                            eigvals_only=True, select="i",
                            select_range=(0, count - 1))


def tip_level(strength):
    return radial_levels(
        lambda r: -q / r + strength * np.exp(-tip_exp * r**2))[0]


# Isolated ions on a radial grid
core_1s, core_2s = radial_levels(core_potential, count=2)
core_2p = radial_levels(core_potential, l=1)[0]
bare_1s = radial_levels(lambda r: -q / r)[0]
bare_2p = radial_levels(lambda r: -q / r, l=1)[0]
assert abs(bare_1s + q**2 / 2) < 1e-3
tip_strength = brentq(lambda a: tip_level(a) - core_2s, 0.0, 200.0, xtol=1e-7)
free_30 = radial_levels(anion_potential, box=30.0)[0]
free_60 = radial_levels(anion_potential, box=60.0)[0]
assert 0 < free_60 < free_30          # no bound state of the free ion
assert abs(core_2p - bare_2p) < 0.08  # p waves need no repulsion

# Gaussian bases, made of single primitives
cation_basis = ([[0, [0.10 * 2.6**k, 1.0]] for k in range(9)]
                + [[1, [0.12 * 2.8**k, 1.0]] for k in range(4)])
anion_basis = ([[0, [0.06 * 2.2**k, 1.0]] for k in range(7)]
               + [[1, [0.06 * 2.2**k, 1.0]] for k in range(6)]
               + [[2, [0.10 * 2.2**k, 1.0]] for k in range(4)])
unit_repulsion = [0, [[-1, [[], [], [[1.0, 0.0]], [], [], [], []]],
                      [0, [[], [], [[tip_exp, 1.0]], [], [], [], []]]]]


def build(atoms, spin, with_repulsion=False):
    ecp = {"He": unit_repulsion} if with_repulsion else {}
    return gto.M(atom=atoms, unit="Bohr", spin=spin, verbose=0, ecp=ecp,
                 basis={"H": anion_basis, "He": cation_basis})


def inverse_distance(mol, sites, weights, exponent=1e16):
    """Matrix of sum_i w_i/|r-R_i|, for normalized Gaussian charges."""
    charges = gto.fakemol_for_charges(np.asarray(sites, float), exponent)
    values = df.incore.aux_e2(mol, charges, intor="int3c2e", aosym="s2ij")
    return lib.unpack_tril(values @ np.asarray(weights, float))


def solve(h_matrix, overlap, keep=None):
    n = len(overlap)
    index = np.arange(n) if keep is None else np.flatnonzero(keep)
    block = np.ix_(index, index)
    s, vectors = eigh(overlap[block])
    good = s > 1e-7
    x = vectors[:, good] / np.sqrt(s[good])
    energies, c = eigh(x.T @ h_matrix[block] @ x)
    coefficients = np.zeros((n, len(energies)))
    coefficients[index] = x @ c
    return energies, coefficients


# The Gaussian matrices must reproduce the radial-grid levels
ion = build([["He", (0, 0, 0)]], 0)
ion_rep = build([["He", (0, 0, 0)]], 0, True).intor("ECPscalar")
ion_t, ion_s = ion.intor("int1e_kin"), ion.intor("int1e_ovlp")
ion_p = inverse_distance(ion, [[0, 0, 0]], [1])
ion_g = inverse_distance(ion, [[0, 0, 0]], [1], cloud_exp)
gauss_bare = solve(ion_t - q * ion_p, ion_s)[0][0]
gauss_tip = solve(ion_t - q * ion_p + tip_strength * ion_rep, ion_s)[0][0]
gauss_core = solve(ion_t - (q + n_core) * ion_p + n_core * ion_g, ion_s)[0][1]
for gaussian, grid in ((gauss_bare, bare_1s), (gauss_tip, core_2s),
                       (gauss_core, core_2s)):
    assert abs(gaussian - grid) < 0.005   # finite Gaussian basis

# Finite neutral lattice: boundary ions carry fractional weights
half = 3
sites, ion_charges = [], []
for i in range(-half, half + 1):
    for j in range(-half, half + 1):
        for k in range(-half, half + 1):
            weight = 0.5 ** sum(abs(m) == half for m in (i, j, k))
            sites.append((i * d, j * d, k * d))
            ion_charges.append(weight * (-q if (i + j + k) % 2 == 0 else q))
sites, ion_charges = np.array(sites), np.array(ion_charges)
distance = np.linalg.norm(sites, axis=1)
nearest = np.abs(distance - d) < 1e-8
outer = distance > 1.1 * d
cations = sites[nearest]
assert abs(ion_charges.sum()) < 1e-10 and len(cations) == 6


def site_sum(point):
    separation = np.linalg.norm(sites - point, axis=1)
    other = separation > 1e-8
    return np.sum(ion_charges[other] / separation[other])


odd = np.arange(1, 20, 2)
mm, nn = np.meshgrid(odd, odd)
madelung = 12 * np.pi * np.sum(np.cosh(np.pi / 2 * np.hypot(mm, nn))**-2.0)
madelung_anion = site_sum(np.zeros(3)) * d / q
madelung_cation = -site_sum(cations[0]) * d / q
assert abs(madelung_anion / madelung - 1) < 0.02
assert abs(madelung_cation / madelung - 1) < 0.02
# Replace the full central ion by the remainder left after electron loss
cation_shift = -site_sum(cations[0]) - q / d + anion_potential(d)

# Matrices for the embedded anion
atoms = [["H", (0, 0, 0)]] + [["He", tuple(x)] for x in cations]
mol = build(atoms, 1)
overlap, kinetic = mol.intor("int1e_ovlp"), mol.intor("int1e_kin")
z_matrix, r2_matrix = mol.intor("int1e_r")[2], mol.intor("int1e_r2")
repulsion = build(atoms, 1, True).intor("ECPscalar")
origin = np.zeros((1, 3))
well_charge = gto.fakemol_for_charges(origin, well_exp)
well_matrix = df.incore.aux_e2(mol, well_charge, intor="int3c1e",
                               aosym="s1")[:, :, 0]
v_anion = (inverse_distance(mol, origin, [1], tail_exp)
           - well * (np.pi / well_exp)**1.5 * well_matrix)
negative = outer & (ion_charges < 0)
positive = outer & (ion_charges > 0)
v_outer = (-inverse_distance(mol, sites[negative], ion_charges[negative])
           - inverse_distance(mol, sites[positive], ion_charges[positive],
                              smear_exp))
point = inverse_distance(mol, cations, np.ones(6))
cloud = inverse_distance(mol, cations, np.ones(6), cloud_exp)
common = kinetic + v_anion + v_outer
h_bare = common - q * point
h_tip = h_bare + tip_strength * repulsion
h_core = common - (q + n_core) * point + n_core * cloud

ao_atom, ao_exp, ao_l = [], [], []
for shell in range(mol.nbas):
    l = mol.bas_angular(shell)
    ao_atom += [mol.bas_atom(shell)] * (2 * l + 1)
    ao_exp += [mol.bas_exp(shell)[0]] * (2 * l + 1)
    ao_l += [l] * (2 * l + 1)
ao_atom, ao_exp, ao_l = map(np.array, (ao_atom, ao_exp, ao_l))
centre = ao_atom == 0
test_ao = np.flatnonzero(centre & (ao_l == 0))[2]
a = ao_exp[test_ao]
direct = quad(lambda r: 4 * np.pi * r**2 * (2 * a / np.pi)**1.5
              * np.exp(-2 * a * r**2) * anion_potential(r), 0, 30,
              epsabs=1e-10, limit=200)[0]
assert abs(direct - v_anion[test_ao, test_ao]) < 1e-6

# Probability inside six non-overlapping spheres around the cations
sphere_radius = d / 2
x, wx = np.polynomial.legendre.leggauss(40)
x, wx = (x + 1) / 2, wx / 2
r, wr = sphere_radius * x**2, 2 * sphere_radius * x * wx
ct, wt = np.polynomial.legendre.leggauss(12)
phi = 2 * np.pi * np.arange(24) / 24
rr, cc, pp = np.meshgrid(r, ct, phi, indexing="ij")
ss = np.sqrt(1 - cc**2)
points = np.stack((rr * ss * np.cos(pp), rr * ss * np.sin(pp), rr * cc),
                  axis=-1).reshape(-1, 3)
weights = ((wr * r**2)[:, None, None] * wt[None, :, None]
           * np.full(24, 2 * np.pi / 24)).ravel()
population = np.zeros_like(overlap)
for cation in cations:
    ao = mol.eval_gto("GTOval_sph", points + cation)
    population += ao.T @ (ao * weights[:, None])
tight = np.argmax(ao_exp)
assert abs(population[tight, tight] - 1) < 1e-5


def expectation(matrix, vector):
    return vector @ matrix @ vector


def response_terms(energies, vectors, state):
    z = vectors.T @ z_matrix @ vectors[:, state]
    other = np.arange(len(energies)) != state
    gaps = energies[other] - energies[state]
    return 2 * z[other]**2 / gaps, gaps


results = {}
for name, h, state in (("bare", h_bare, 0), ("TIP", h_tip, 0),
                       ("core", h_core, 6)):
    e, c = solve(h, overlap)
    terms, gaps = response_terms(e, c, state)
    v = c[:, state]
    results[name] = dict(E=e[state], R=np.sqrt(expectation(r2_matrix, v)),
                         P=expectation(population, v), A=terms.sum())
    if name == "bare":
        splitting = gaps[np.argmax(terms)]
    else:
        field = 0.001
        plus = solve(h + field * z_matrix, overlap)[0][state]
        minus = solve(h - field * z_matrix, overlap)[0][state]
        finite = -(plus + minus - 2 * e[state]) / field**2
        assert abs(finite / terms.sum() - 1) < 2e-3
        results[name]["FF"] = finite
    if name == "core":
        highest_core = e[5]
bare, tip, core = (results[name] for name in ("bare", "TIP", "core"))

bare_estimate = -q**2 / 2 + cation_shift
assert abs(bare["E"] - bare_estimate) < 0.05  # omits variation of u, mixing
assert bare["P"] > 0.8 and tip["P"] < 0.35
assert highest_core < core["E"] - 1 and tip["E"] < 0
assert abs(tip["E"] - core["E"]) < 0.04
assert abs(tip["R"] / core["R"] - 1) < 0.08
assert abs(tip["P"] - core["P"]) < 0.06
assert abs(tip["A"] / core["A"] - 1) < 0.20
assert bare["A"] > 10 * tip["A"]
hopping_alpha = 2 * d**2 / (3 * splitting)
assert abs(hopping_alpha / bare["A"] - 1) < 0.25

smeared_level = radial_levels(
    lambda r: -q * erf(np.sqrt(smear_exp) * r) / r)[0]
smeared_site = smeared_level + q * madelung / d - 1 / (np.sqrt(3) * d)
assert smeared_site > tip["E"] + 0.2

# Basis ladder: functions on the cations, from diffuse to tight
ladder = []
for cutoff in (0.0, 0.15, 0.5, 1.5, 5.0, 1e9):
    keep = centre | (ao_exp <= cutoff)
    row = [int(np.sum(keep & ~centre)) // 6]
    for h in (h_bare, h_tip):
        e, c = solve(h, overlap, keep)
        row += [e[0], expectation(population, c[:, 0])]
    ladder.append(row)
bare_drop = ladder[0][1] - ladder[-1][1]
tip_drop = ladder[0][3] - ladder[-1][3]
assert bare_drop > 3 * tip_drop > 0
assert ladder[0][2] < 0.5 < ladder[-1][2]
small_alpha = []
for h in (h_bare, h_tip):
    e, c = solve(h, overlap, centre)
    small_alpha.append(response_terms(e, c, 0)[0].sum())
assert small_alpha[1] < small_alpha[0]

# Repulsion scan: separate site levels predict where the electron sits
scan = []
for fraction in (0.0, 0.05, 0.1, 0.2, 0.4, 1.0):
    h = h_bare + fraction * tip_strength * repulsion
    anion_level = solve(h, overlap, centre)[0][0]
    gap = tip_level(fraction * tip_strength) + cation_shift - anion_level
    c = solve(h, overlap)[1]
    pop = expectation(population, c[:, 0])
    scan.append((fraction, gap, pop))
    if abs(gap) > 0.3:
        assert (pop > 0.5) == (gap < 0)
assert scan[0][1] < -0.3 and scan[-1][1] > 0.3

print(f"ion charge q = {q:.0f} e; distance d = {d:.1f} bohr")
print(f"anion well B = {well:.1f} hartree, beta = {well_exp:.1f} bohr^-2")
print(f"anion tail exponent zeta = {tail_exp:.1f} bohr^-2")
print(f"core: {n_core:.0f} electrons, exponent {cloud_exp:.1f} bohr^-2")
print(f"TIP exponent = {tip_exp:.1f} bohr^-2")
print(f"TIP strength A = {tip_strength:.4f} hartree")
print(f"outer-cation smearing exponent = {smear_exp:.1f} bohr^-2")
print(f"lattice ions = {len(sites)}; basis functions = {len(overlap)}")
print(f"free anion, box 30 bohr: {free_30:.4f} hartree")
print(f"free anion, box 60 bohr: {free_60:.4f} hartree")
print(f"isolated bare charge 1s: {bare_1s:.4f} hartree")
print(f"isolated cation 1s (filled): {core_1s:.4f} hartree")
print(f"isolated cation 2s = TIP level: {core_2s:.4f} hartree")
print(f"2p, explicit core / TIP: {core_2p:.4f} / {bare_2p:.4f} hartree")
print(f"Madelung constant, convergent sum: {madelung:.5f}")
print(f"finite lattice, anion / cation site: {madelung_anion:.5f} / "
      f"{madelung_cation:.5f}")
print(f"cation-site shift u: {cation_shift:.4f} hartree")
print(f"estimated bare level in cage: {bare_estimate:.4f} hartree")
print(f"estimated TIP level in cage: {core_2s + cation_shift:.4f} hartree")
print(f"estimated level, nearest smeared cation: {smeared_site:.4f} hartree")
print(f"cation-sphere radius: {sphere_radius:.1f} bohr")
print("basis ladder: functions per cation; E in hartree; P in spheres")
for n, eb, pb, et, pt in ladder:
    print(f"  {n:2d}: bare E={eb:.4f} P={pb:.3f}; TIP E={et:.4f} P={pt:.3f}")
print(f"anion-only basis a_zz, bare / TIP: {small_alpha[0]:.3f} / "
      f"{small_alpha[1]:.3f} bohr^3")
print("repulsion scan: fraction of A; level gap in hartree; P in spheres")
for fraction, gap, pop in scan:
    print(f"  {fraction:.2f}: gap={gap:+.4f} P={pop:.3f}")
print("full basis: E in hartree; rms radius in bohr; a_zz in bohr^3")
for name, item in results.items():
    print(f"  {name}: E={item['E']:.4f} rms={item['R']:.3f} "
          f"P={item['P']:.3f} a_zz={item['A']:.3f}")
print(f"finite-field a_zz, TIP / core: {tip['FF']:.3f} / "
      f"{core['FF']:.3f} bohr^3")
print(f"bare-cage splitting Delta: {splitting:.5f} hartree")
print(f"hopping estimate of bare a_zz: {hopping_alpha:.1f} bohr^3")
print(f"TIP error in a_zz: {100 * (tip['A'] / core['A'] - 1):+.2f} percent")
print(f"anion level, TIP / core: {tip['E'] * HARTREE_EV:.2f} / "
      f"{core['E'] * HARTREE_EV:.2f} eV")
print(f"bare-cage ground level: {bare['E'] * HARTREE_EV:.2f} eV")
print("done: every assertion held")
```

It prints:

```
ion charge q = 2 e; distance d = 4.0 bohr
anion well B = 1.7 hartree, beta = 0.3 bohr^-2
anion tail exponent zeta = 0.5 bohr^-2
core: 2 electrons, exponent 7.0 bohr^-2
TIP exponent = 1.5 bohr^-2
TIP strength A = 5.9642 hartree
outer-cation smearing exponent = 0.3 bohr^-2
lattice ions = 343; basis functions = 171
free anion, box 30 bohr: 0.0613 hartree
free anion, box 60 bohr: 0.0270 hartree
isolated bare charge 1s: -2.0000 hartree
isolated cation 1s (filled): -3.6399 hartree
isolated cation 2s = TIP level: -0.6339 hartree
2p, explicit core / TIP: -0.5050 / -0.5000 hartree
Madelung constant, convergent sum: 1.74756
finite lattice, anion / cation site: 1.74704 / 1.74842
cation-site shift u: 0.6102 hartree
estimated bare level in cage: -1.3898 hartree
estimated TIP level in cage: -0.0237 hartree
estimated level, nearest smeared cation: 0.0756 hartree
cation-sphere radius: 2.0 bohr
basis ladder: functions per cation; E in hartree; P in spheres
   0: bare E=-0.7898 P=0.080; TIP E=-0.7767 P=0.065
   4: bare E=-0.7999 P=0.122; TIP E=-0.7767 P=0.065
   8: bare E=-0.8545 P=0.421; TIP E=-0.7787 P=0.075
  12: bare E=-1.0570 P=0.901; TIP E=-0.7799 P=0.078
  17: bare E=-1.3546 P=0.974; TIP E=-0.7800 P=0.079
  21: bare E=-1.4023 P=0.977; TIP E=-0.7800 P=0.079
anion-only basis a_zz, bare / TIP: 6.026 / 4.659 bohr^3
repulsion scan: fraction of A; level gap in hartree; P in spheres
  0.00: gap=-0.6000 P=0.977
  0.05: gap=-0.4558 P=0.964
  0.10: gap=-0.3180 P=0.937
  0.20: gap=-0.0645 P=0.721
  0.40: gap=+0.3343 P=0.144
  1.00: gap=+0.7530 P=0.079
full basis: E in hartree; rms radius in bohr; a_zz in bohr^3
  bare: E=-1.4023 rms=4.046 P=0.977 a_zz=3374.383
  TIP: E=-0.7800 rms=1.814 P=0.079 a_zz=4.884
  core: E=-0.7807 rms=1.821 P=0.079 a_zz=4.931
finite-field a_zz, TIP / core: 4.884 / 4.931 bohr^3
bare-cage splitting Delta: 0.00309 hartree
hopping estimate of bare a_zz: 3450.5 bohr^3
TIP error in a_zz: -0.94 percent
anion level, TIP / core: -21.22 / -21.24 eV
bare-cage ground level: -38.16 eV
done: every assertion held
```
